Orbital symmetry and the loss of H2 from silane

Q: Silane splits into singlet SiH2 and H2. The simplest motion pulls two hydrogens straight off along a twofold axis while they approach each other. I am told that orbital symmetry forbids this. I see two bonds broken, one bond and one lone pair made, and four valence pairs before and after. What is there to forbid?

A: The number of pairs is right, but their symmetries do not match. Put Si at the origin and the C2 axis along z. The two leaving hydrogens, 1 and 2, lie in the xz plane, and the two staying ones, 3 and 4, in the yz plane. Keeping C2v symmetry throughout is what I shall call the least-motion path. The orbital types that matter are

a1: even under x → −x, even under y → −y
b1: odd under x → −x, even under y → −y
b2: even under x → −x, odd under y → −y

Let σ1 to σ4 be the four Si–H bond functions of silane. The mirror x → −x exchanges σ1 and σ2, and y → −y exchanges σ3 and σ4. The symmetry-adapted combinations are therefore

σ1 + σ2: a1
σ1 − σ2: b1
σ3 + σ4: a1
σ3 − σ4: b2

All four are filled, so the valence shell is 2a1 + b1 + b2.

In the products, the two remaining SiH bonds give a1 + b2. The lone pair of singlet SiH2 points along z and is a1. The bonding orbital of H2, with its axis along x, is even under both mirrors and is also a1. The valence shell is now 3a1 + b2. The silicon 3p_x orbital, which is b1, is empty.

The silicon core adds 1s, 2s and 2p_z (a1), 2p_x (b1) and 2p_y (b2) on both sides:

silane: 5a1 + 2b1 + 2b2
products: 6a1 + 1b1 + 2b2

Each list has nine orbitals and eighteen electrons. One b1 pair has to become an a1 pair.

Q: Orbitals change shape all the time during a reaction. Why can a b1 orbital not turn gradually into an a1 orbital?

A: Because the difference is an integer. Describe the electrons by one closed-shell determinant, and let R be a symmetry operation that the nuclei keep along the whole path. Assume that the occupied space keeps it too, so that R turns occupied orbitals into occupied orbitals. Define

t(R) = Σ_occ ⟨i|R|i⟩

This is a trace, so it does not depend on how the occupied orbitals are mixed among themselves. We may choose them as eigenfunctions of R. For a mirror or a twofold rotation R² = 1, so each eigenvalue is +1 or −1, and

t(R) = n₊ − n₋

where n₊ and n₋ count the even and odd occupied orbitals. If the occupied space changes continuously, t(R) changes continuously. A continuous quantity restricted to integers is constant. Unequal values at the two ends therefore rule out a continuous connection.

For the mirror x → −x, which is the yz plane, a1 and b2 count +1 and b1 counts −1:

silane: 5 − 2 + 2 = 5
products: 6 − 1 + 2 = 7

The values differ, so the path is forbidden in this sense.

Q: Then any distortion that lowers the symmetry should cure it. I could twist the molecule and keep only the C2 axis.

A: That does not help. Under C2 both x and y change sign, so b1 and b2 are both odd:

silane: 5 − 2 − 2 = 1
products: 6 − 1 − 2 = 3

Keeping only the yz mirror fails as well, since that was the first count. Now keep only the xz mirror, the plane that contains the leaving hydrogens. Under y → −y both a1 and b1 are even and b2 is odd:

silane: 5 + 2 − 2 = 5
products: 6 + 1 − 2 = 5

The obstruction is gone. Orbitals that were a1 and b1 now belong to the same type, a′, and may mix. Among the subgroups of C2v, the reaction is thus open to a path that keeps the xz mirror alone, or to one with no symmetry at all.

As a worked case I use restricted Hartree–Fock theory (RHF) in the def2-SV(P) basis, which has no p functions on hydrogen. Traces taken from densities computed without imposed symmetry are 5 → 7, 1 → 3 and 5 → 5, as counted.

Q: You assumed that the occupied orbitals respect the symmetry of the nuclei. What if they do not?

A: Then the argument does not apply. Let b be the b1 orbital that must be emptied and a the a1 orbital that must be filled, taken orthonormal with the other pairs frozen. Consider a doubly occupied orbital

φ = c b + s a, c = cos θ, s = sin θ

As θ goes from 0 to 90° the determinant passes continuously from b² to a². Between these ends φ is neither even nor odd under x → −x. To see the cost, expand the spatial part of the pair:

φφ = c² bb + s² aa + cs (ba + ab)

With the normalized open-shell singlet S = (ba + ab)/√2 this is

φφ = c² bb + s² aa + √2 cs S

The squared coefficients add to c⁴ + s⁴ + 2c²s² = (c² + s²)² = 1. Call the energies of bb, aa and S E_R, E_P and E_S. Let K = ⟨bb|H|aa⟩, W_R = ⟨bb|H|S⟩ and W_P = ⟨aa|H|S⟩, all real. Then

E(θ) = c⁴E_R + s⁴E_P + 2c²s²(E_S + K) + 2√2 cs (c²W_R + s²W_P)

In C2v both closed-shell terms have total symmetry A1, because b1 × b1 = a1, while S has symmetry B1. The Hamiltonian cannot connect them, so W_R = W_P = 0. A symmetry-broken determinant can be written down, but it mixes A1 with B1 and is not a proper symmetry state.

When the nuclei keep only the xz mirror, the W terms are allowed. Where E_R = E_P = E, the value at θ = ±45° is

E(±45°) = (E + E_S + K)/2 ± (W_R + W_P)/√2

Unless W_R + W_P vanishes, one sign of θ is lowered. The electron pair can then rotate from b to a in step with the nuclei, which is how a single determinant gets round the crossing.

Q: Which motion of the nuclei switches this mixing on?

A: Look at the nuclear attraction V. Its first change along a displacement Q has the symmetry of Q. The integral ⟨b|∂V/∂Q|a⟩ survives only if b1 × Γ(Q) × a1 contains a1, so Q must be b1: odd in x and even in y. Sliding both leaving hydrogens together along x is such a motion. It destroys the C2 axis and the yz mirror and keeps the xz mirror.

At the C2v crossing located below, with the orbitals held fixed, a slide of 0.00529 nm gives a matrix element of 0.0307 eV. Half the slide gives 0.0153 eV, so the effect is linear. Moving the two staying hydrogens together along y is a b2 displacement, and it gives zero to rounding. These numbers contain only the bare nuclear attraction, without the response of the other electrons. They show the selection rule, not the size of the full mixing.

Q: Can you explain this without group labels, by running the reaction backwards?

A: Yes. Singlet SiH2 has a filled lone pair and an empty 3p_x orbital. H2 has a filled σ and an empty σ*. To insert silicon into H2, electrons should flow from σ into 3p_x and from the lone pair into σ*.

If H2 arrives along the C2 axis with its own axis along x, σ is even in x and 3p_x is odd, so their overlap vanishes. The lone pair is even and σ* is odd, so that overlap vanishes too. Both useful flows are blocked, and the filled lone pair meets the filled σ head on. If H2 moves sideways within the xz plane, towards one lobe of 3p_x, neither overlap has to vanish.

Q: Back to the C2v path. You say two configurations must cross. Must they, on every such path?

A: Let R be the determinant with the silane occupation and P the one with the product occupation, each optimized with its occupation held fixed. Energies are relative to relaxed SiH4.

At silane: E_R − E_P = 0 − 23.685 = −23.685 eV
At the products: E_R − E_P = 8.450 − 2.707 = +5.743 eV

The difference changes sign. On any C2v path along which both energies are continuous it must pass through zero, by the intermediate value theorem. The geometry of the crossing depends on the path. Minimizing the energy over C2v geometries subject to E_R = E_P gave a crossing at 5.998 eV. The search was local, so a lower crossing elsewhere is not excluded.

The geometry is not what I would have guessed. The leaving hydrogens are 0.0777 nm apart, against 0.0748 nm in free H2, and each is 0.2189 nm from silicon. The midpoint of the pair is therefore at

√(0.2189² − (0.0777/2)²) = 0.215 nm

from silicon. In this crossing H2 is almost formed. That suggests that the pair still in b1 sits largely in silicon 3p_x rather than in two stretched Si–H bonds, though I infer this from the distances and have not analysed the orbital.

Q: So the b1 and a1 orbital energies are equal there?

A: They are not. In R the filled b1 level lies at −6.460 eV and the empty a1 level at +0.296 eV. In P the filled a1 level lies at −6.393 eV and the empty b1 level at +0.287 eV. In both cases the filled level is far below the empty one.

The reason is that an electron in a filled Hartree–Fock level is repelled by its partner but not by itself, whereas an empty level feels both electrons of the pair. Take common frozen orbitals. Let h_a and h_b include the field of the other pairs, let J be the Coulomb integrals and K_ab the exchange integral. Then

in R: ε_b = h_b + J_bb, ε_a = h_a + 2J_ab − K_ab
in P: ε_a = h_a + J_aa, ε_b = h_b + 2J_ab − K_ab

Subtract filled from empty in each case and average the two gaps. The h terms cancel:

mean gap = 2J_ab − K_ab − (J_aa + J_bb)/2

If the three Coulomb integrals are similar, this is about J − K_ab, which is positive when the exchange integral is the smaller. The computed gaps are 6.756 and 6.680 eV. They come from relaxed orbitals, so the formula explains their sign rather than their exact size. What crosses is the energy of two configurations. A picture of two crossing orbital lines is only a shorthand for that.

Q: Both configurations are closed-shell singlets of A1 symmetry. States of the same symmetry interact. Does the crossing survive in a better calculation?

A: Not as a crossing. The determinants R and P mix through electron repulsion, and we can work out how strongly.

Form the overlap matrix between the nine occupied orbitals of R and the nine of P. By symmetry it has an a1 block of size 5×6, a b1 block of size 2×1 and a b2 block of size 2×2. Its rank is at most 5 + 1 + 2 = 8, so at least one singular value is zero. Here there is just one.

Rotate the occupied orbitals within each determinant so that they pair up, ⟨r_i|p_j⟩ = s_i δ_ij. Each rotation changes its determinant at most by a sign for each spin, and the two equal signs cancel. The unmatched pair is u, a b1 orbital of R, and v, an a1 orbital of P. The zero occurs once for each spin, so ⟨R|P⟩ = 0.

A one-electron operator can bridge only one of the two zeros, so it contributes nothing. Electron repulsion can bridge both, by taking u↑u↓ into v↑v↓. The exchange term vanishes because the spins differ. The eight matched pairs contribute s_i for each spin:

H_RP = (s₁s₂…s₈)² (uv|uv)

The integral is the electrostatic self-repulsion of the charge distribution uv and is positive. At the crossing H_RP = 0.988 eV. With equal diagonal energies E and no overlap, the two-state problem gives

(E − ε)² − H_RP² = 0, ε = E ± H_RP

The lower root is 5.998 − 0.988 = 5.010 eV. "Forbidden" thus means that the path must change configuration, which here costs a great deal of energy. It does not mean that the true singlet states touch, or that the rate is zero.

Q: Then the sideways path needs an actual barrier, not just permission.

A: Agreed. Equal traces remove an obstruction, but they do not promise a low energy. A saddle point with the xz mirror was located at 3.402 eV. Its H–H distance is 0.1101 nm, and the two breaking Si–H distances are 0.1648 and 0.1528 nm. Their inequality shows directly that the C2 axis and the yz mirror are gone. The vibrational analysis gives one unstable mode.

From the saddle the molecule was relaxed step by step, to silane on one side and towards SiH2 and H2 on the other. On the second side H2 was then carried away from SiH2 in seven further steps along a straight-line interpolation. Of the 28 points in all, the highest is the saddle itself.

To check that the electrons follow smoothly, compare the occupied spaces of neighbouring points. Let C hold the occupied orbital coefficients and S the overlap matrix of the basis. The columns of S^(1/2)C are orthonormal, because

(S^(1/2)C)ᵀ(S^(1/2)C) = CᵀSC = 1

They describe the orbitals in atomic functions that travel with the nuclei. The smallest singular value of the product between two neighbours is the cosine of the largest angle between their occupied spaces. A sudden change of configuration would bring it close to zero. Between R and P at the C2v crossing, where symmetry keeps the two orbitals apart, it is exactly zero. Along the sideways path it never falls below 0.986, an angle of about 10°. A finite set of points cannot prove continuity, but no jump appears in it.

Q: How much is gained, and is the comparison fair?

A: At the single-determinant level the C2v crossing lies 5.998 − 3.402 = 2.596 eV above the saddle. If the C2v side is allowed its second configuration, the difference is 5.010 − 3.402 = 1.61 eV. That comparison favours the C2v path, since the saddle is still described by one determinant. The 5.010 eV keeps the orbitals of R and P frozen. Reoptimizing them for the two-configuration singlet at the same geometry gives 4.75 eV and a difference of 1.35 eV. Neither figure is an accurate barrier difference. The remaining correlation was not computed at the C2v crossing, and 5.010 eV is the value at the one-determinant crossing, not a barrier optimized with both configurations.

At 900 K, where kT = 0.0776 eV, and with equal prefactors assumed, 1.61 eV corresponds to a factor

exp(−1.61/0.0776) ≈ 10⁻⁹

With 1.35 eV the factor is about 3 × 10⁻⁸. Even with a sizeable error in the energy, the singlet least-motion path would hardly contribute. Changes of spin are left out: at the crossing geometry the triplet with one electron in each of the two orbitals lies at 4.04 eV in open-shell Hartree–Fock theory, below the A1 singlet, while the open-shell B1 singlet lies above it, at 5.76 eV.

Q: Silane is cracked in real deposition reactors. Is 3.4 eV a believable barrier there?

A: No, it is too high. The temperature of 900 K is a rough value for growing silicon films from silane, and the activation energy of the gas-phase splitting is roughly 2.5 eV. The largest correction I computed is electron correlation. Coupled-cluster theory with single and double excitations (CCSD), in the same basis and at the same geometries, lowers the barrier from 3.402 to 2.736 eV. This is an estimate, because the saddle was located with Hartree–Fock theory and not with CCSD. At 900 K the lowering alone raises the rate by exp(0.666/0.0776), about 5000 times. Harmonic zero-point energy takes off another 0.121 eV:

2.736 − 0.121 = 2.615 eV, or about 252 kJ/mol

This is close to the rough real value, but part of the agreement may be luck: the basis is small, and triple excitations are missing. At the same geometries, adding p functions on hydrogen (def2-SVP) moves the Hartree–Fock barrier from 3.402 to 3.283 eV and the CCSD barrier from 2.736 to 2.745 eV. Perturbative triples then lower the latter to 2.684 eV. Larger bases were not tried, so the third decimal, and even the second, should not be trusted. An activation energy measured near 900 K also contains thermal terms that this barrier leaves out.

Tunnelling matters less. The unstable mode has a quantum of 0.196 eV, and the Wigner estimate is

1 + (0.196/0.0776)²/24 ≈ 1.27

The ratio in brackets is about 2.5, which is not small, so this is an indication only. Reactors also break the assumption of an isolated molecule in thermal equilibrium. At low pressure, collisions may supply energy too slowly to keep up with the reaction, and silane also decomposes on the growing surface. I have not computed either effect, and a rate for a reactor cannot be read from the barrier alone.

Q: Does the better calculation change the reverse reaction too?

A: Considerably. In Hartree–Fock theory the barrier for SiH2 + H2 is 3.402 − 2.707 = 0.695 eV. With CCSD at the Hartree–Fock geometries it is 2.736 − 2.437 = 0.299 eV, both without zero-point energy. Neither value is converged in the basis. With p functions on hydrogen (def2-SVP, same geometries) they fall to 0.571 and 0.127 eV, with CCSD mainly because the reaction energy rises from 2.437 to 2.619 eV. Perturbative triples bring the second value down to 0.06 eV, so at the better level the insertion has almost no barrier. The insertion barrier is a small difference of large energies, so it is much more sensitive, in relative terms, than the barrier for splitting silane. The symmetry count does not depend on these energies. It depends on which orbitals are filled at the two ends, and it would have to be redone if SiH2 were formed in another electronic state, such as its triplet with one electron in 3p_x. The remaining values are in the numerical output below.

Calculated quantities

```
Level: RHF/def2-SV(P); energies relative to relaxed SiH4 unless stated
SiH4 Si-H length: 0.1485 nm
SiH2 Si-H length: 0.1516 nm
H2 length: 0.0748 nm
SiH4 four valence levels, then lowest empty (eV): a1 -19.88, b2 -13.28, a1 -13.28, b1 -13.28, b1 4.81
SiH2+H2 four valence levels, then lowest empty (eV): a1 -18.36, a1 -16.06, b2 -12.56, a1 -9.15, b1 0.33
t(mirror yz), SiH4 -> SiH2+H2: 5.000 -> 7.000
t(C2), SiH4 -> SiH2+H2: 1.000 -> 3.000
t(mirror xz), SiH4 -> SiH2+H2: 5.000 -> 5.000
Determinant P at SiH4 geometry: 23.685 eV
Determinant R at product geometry: 8.450 eV
Determinant P at product geometry (reaction energy): 2.707 eV
C2v crossing: energy: 5.998 eV
C2v crossing: leaving H-H distance: 0.0777 nm
C2v crossing: Si-H leaving: 0.2189 nm
C2v crossing: Si-H staying: 0.1476 nm
C2v crossing, R: filled b1 level: -6.460 eV
C2v crossing, R: empty a1 level: 0.296 eV
C2v crossing, P: filled a1 level: -6.393 eV
C2v crossing, P: empty b1 level: 0.287 eV
Smallest occupied overlap of R with P: 7.6e-18
Coupling of R and P at crossing: 0.988 eV
Lower two-determinant root at crossing: 5.010 eV
Displacement in mixing test: 0.00529 nm
b1-a1 mixing, leaving pair shifted along x: 0.0307 eV
b1-a1 mixing, same shift halved: 0.0153 eV
b1-a1 mixing, staying pair shifted along y: 2.4e-15 eV
Saddle with xz mirror: energy: 3.402 eV
Saddle: H-H distance: 0.1101 nm
Saddle: Si-H leaving, first: 0.1648 nm
Saddle: Si-H leaving, second: 0.1528 nm
Saddle: Si-H staying: 0.1482 nm
C2v crossing minus saddle: 2.596 eV
Lower two-determinant root minus saddle: 1.607 eV
Points on lower-symmetry path: 28
Highest energy on that path: 3.402 eV
Smallest neighbour overlap on that path: 0.986
Smallest filled-empty gap on that path: 9.493 eV
CCSD/def2-SV(P) saddle energy: 2.736 eV
CCSD/def2-SV(P) reaction energy: 2.437 eV
Zero-point change of barrier: -0.121 eV
Imaginary-mode quantum at saddle: 0.196 eV
Temperature (rough deposition value): 900 K
Thermal energy kT: 0.0776 eV
Wigner tunnelling factor: 1.267
```
